# Why a strong impurity holds little of its own gap level

## Definitions and conventions

One electron moves among orthonormal orbitals. The host Hamiltonian $H_0$ has an energy gap. An impurity changes the energy of one orbital, $|0\rangle$, and nothing else:
$$H=H_0+U|0\rangle\langle 0| .$$
Negative $U$ is attractive. Energies are in eV. A level inside the gap has the normalized state $|\psi\rangle$, with amplitude $\psi_0=\langle 0|\psi\rangle$ and impurity weight $w=|\psi_0|^2$. Two functions of the host are needed,
$$G(E)=\langle 0|(E-H_0)^{-1}|0\rangle,\qquad S(E)=\langle 0|(E-H_0)^{-2}|0\rangle=-\frac{dG}{dE}.$$

The Schrödinger equation reads $(E-H_0)|\psi\rangle=U\psi_0|0\rangle$. For $E$ outside the host bands the inverse of $E-H_0$ exists, so
$$|\psi\rangle=U\psi_0\,(E-H_0)^{-1}|0\rangle. \tag{1}$$
Here $\psi_0\neq0$, since otherwise $|\psi\rangle$ would vanish. Projecting (1) on $|0\rangle$ and dividing by $\psi_0$ gives the level; taking the norm of (1) gives the weight:
$$1=U\,G(E),\qquad w=\frac{1}{U^2S(E)}. \tag{2}$$
Differentiating $UG(E)=1$ with respect to $U$ gives $G-US\,dE/dU=0$. With $G=1/U$ this becomes
$$\frac{dE}{dU}=\frac{1}{U^2S}=w. \tag{3}$$
A level that hardly responds to the impurity potential is therefore a level with little weight on the impurity.

The claim to be examined is this: the more strongly an impurity perturbs its host, the more its gap level is concentrated on the impurity.

## The counter-example: a chain with alternating bonds

Cell $n$ of a chain holds two orbitals, $A_n$ and $B_n$, both at energy zero. The hopping is $t_1$ inside a cell and $t_2$ between $B_n$ and $A_{n+1}$, with $t_1>t_2>0$. The impurity sits on $A_0$. Its partner across the strong bond is $B_0$, and its other neighbour is $B_{-1}$.

**The host function.** For wave number $k$ per cell, $H_0$ couples $A$ and $B$ through $f=t_1+t_2e^{ik}$ or its conjugate. Inverting the two-by-two matrix $E-H_0(k)$ gives the $AA$ element $E/(E^2-|f|^2)$, where $|f|^2=t_1^2+t_2^2+2t_1t_2\cos k$. The bands $E=\pm|f|$ cover $a\le|E|\le b$, with
$$a=t_1-t_2,\qquad b=t_1+t_2,$$
and the gap is $2a$. Inside it, put $P=t_1^2+t_2^2-E^2$ and $Q=2t_1t_2$. Then
$$G(E)=-E\int_0^{2\pi}\frac{dk}{2\pi}\,\frac{1}{P+Q\cos k}.$$
Here $P-Q=a^2-E^2>0$. With $z=e^{ik}$ the integral becomes
$$\frac{1}{2\pi i}\oint\frac{2\,dz}{Qz^2+2Pz+Q}.$$
The two poles $z_\pm=(-P\pm\sqrt{P^2-Q^2})/Q$ have product 1, so only $z_+$ lies inside the unit circle. Its residue is $2/[Q(z_+-z_-)]=1/\sqrt{P^2-Q^2}$. Since $P+Q=b^2-E^2$,
$$G(E)=-\frac{E}{\sqrt{(a^2-E^2)(b^2-E^2)}}\qquad(|E|<a). \tag{4}$$
For $|E|>b$ the denominator $E^2-|f|^2$ is positive, and the same integral gives $G=+E/\sqrt{(E^2-a^2)(E^2-b^2)}$.

**The levels.** In both regions the square of $1=UG$ is
$$x^2-(a^2+b^2+U^2)x+a^2b^2=0,\qquad x=E^2.$$
The left side equals $-U^2a^2$ at $x=a^2$ and $-U^2b^2$ at $x=b^2$, both negative. One root therefore lies below $a^2$, a gap level, and the other above $b^2$, a level outside the bands. The unsquared equation fixes the signs: the gap level has the sign opposite to $U$, the outer level the sign of $U$.

The product of the roots gives $|E_g||E_o|=ab$, and their sum gives $E_g^2+E_o^2=a^2+b^2+U^2$. Hence $(|E_o|\pm|E_g|)^2=U^2+(b\pm a)^2$. With $b+a=2t_1$, $b-a=2t_2$ and
$$R_1=\sqrt{U^2+4t_1^2},\qquad R_2=\sqrt{U^2+4t_2^2},$$
the levels are
$$|E_g|=\tfrac12(R_1-R_2),\qquad |E_o|=\tfrac12(R_1+R_2). \tag{5}$$

**The weights.** Take $U<0$, so that $E_g=(R_1-R_2)/2$ and $E_o=-(R_1+R_2)/2$. Since $dR_i/dU=U/R_i=-|U|/R_i$, equation (3) gives
$$w_g=\frac{|U|}{2}\left(\frac1{R_2}-\frac1{R_1}\right),\qquad w_o=\frac{|U|}{2}\left(\frac1{R_2}+\frac1{R_1}\right). \tag{6}$$
The weights of all eigenstates on $|0\rangle$ add to one, so the band states hold $1-w_g-w_o=1-|U|/R_2$. For $U>0$ both levels change sign and the weights stay the same.

**Numbers.** Let $t_1=2.9$ eV and $t_2=2.1$ eV, which gives a gap of 1.6 eV. For $U=-5$ eV,
$$E_g=\tfrac12(\sqrt{58.64}-\sqrt{42.64})=0.564\ \text{eV},$$
$$w_g=2.5\left(\frac1{\sqrt{42.64}}-\frac1{\sqrt{58.64}}\right)=0.056 .$$
The impurity potential is three times the gap, yet its orbital holds less than 6% of the gap state. The outer level at $-7.09$ eV has 71% of its weight there, and the bands account for the other 23% of the orbital. At $U=-20$ eV the gap level has moved to 0.194 eV and its impurity weight has dropped to 0.91%, while the outer state has reached 97%. The claim fails: in this range a stronger impurity has a smaller share of its gap level.

**The largest share.** At small $|U|$ the gap state is spread over many cells and $w_g\simeq|U|(1/t_2-1/t_1)/4$ rises from zero. At large $|U|$ it falls, so there is a maximum between. The derivative of $|U|/R_i$ with respect to $|U|$ is $4t_i^2/R_i^3$, so the maximum requires $t_2^2/R_2^3=t_1^2/R_1^3$. Write $p=t_1^{2/3}$ and $q=t_2^{2/3}$. The condition becomes $q^2(U^2+4p^3)=p^2(U^2+4q^3)$, or $U^2(p^2-q^2)=4p^2q^2(p-q)$, so that
$$U^2=\frac{4p^2q^2}{p+q}.$$
There is one such $|U|$. At this point $R_1=2p\sqrt{(p^2+pq+q^2)/(p+q)}$, and $R_2$ has $q$ in place of the leading $p$. Equation (6) then gives
$$w_{\max}=\frac{p-q}{2\sqrt{p^2+pq+q^2}}<\frac12 .$$
For the chosen hoppings this is 6.2%, reached at $|U|=3.48$ eV. In this host no strength of the impurity puts even half of the gap state on it.

**Two atoms as a limit.** For $t_2\to0$ the impurity and its partner form an isolated pair, and $w_g=\frac12(1-|U|/R_1)$. An attractive impurity draws the bonding state onto itself. The antibonding state must be orthogonal to it, and so moves to the partner. In the chain the outer state plays the part of the bonding state and the gap state that of the antibonding state.

**The decay law.** For $|U|\gg2t_1$ expand
$$\frac{|U|}{R_i}=1-\frac{2t_i^2}{U^2}+\frac{6t_i^4}{U^4}-\dots$$
Half the difference between $i=2$ and $i=1$ is
$$w_g=\frac{t_1^2-t_2^2}{U^2}\left[1-\frac{3(t_1^2+t_2^2)}{U^2}+\dots\right]. \tag{7}$$
With $t_1^2-t_2^2=4.0$ eV², the leading term gives 1.00% at $U=-20$ eV, against the exact 0.91%. It is 10% too high, relative to the exact weight, at $|U|=19.7$ eV. At $U=-5$ eV it would give 16% instead of 5.6%. The inverse-square law is thus a statement about very strong impurities; at moderate strength (6) must be used.

**Where the state goes.** Remove $A_0$ and look for a state at $E=0$. The equations on the remaining $A$ orbitals are $t_1b_n+t_2b_{n-1}=0$ for $n\neq0$. To the right they give $b_n=-(t_2/t_1)b_{n-1}$, which decays. To the left they give $b_{n-1}=-(t_1/t_2)b_n$, which grows unless $b_{-1}=0$; so the left side is empty. The equations on the $B$ orbitals, $t_1a_n+t_2a_{n+1}=0$ with $a_0=0$, make every $a_n$ vanish. Normalization is a geometric sum, $b_0^2/(1-t_2^2/t_1^2)=1$, so the partner holds
$$b_0^2=1-(2.1/2.9)^2=0.476 .$$
The rest lies on the $B$ orbitals further to the right.

With the impurity restored at large $|U|$, the equation on $A_0$ is $(E-U)a_0=t_1b_0+t_2b_{-1}$. Since $E$ and $b_{-1}$ tend to zero, $a_0\simeq-t_1b_0/U$, and $a_0^2\simeq t_1^2b_0^2/U^2=(t_1^2-t_2^2)/U^2$, in agreement with (7). At $U=-20$ eV the gap state has 45% of its weight on the partner and a squared overlap of 0.97 with the vacancy state. At $U=-5$ eV the overlap is 0.71, and the partner, with 27%, already holds almost five times as much as the impurity.

## The correct general statement

Let $H_0$ be any host with a gap, and let $G$ have a zero $E_p$ strictly inside that gap. Then:

1. $E_p$ is the only zero of $G$ in the gap. For sufficiently large $|U|$ of either sign there is one gap level, and it tends to $E_p$.
2. Its impurity weight obeys $U^2w\to1/S(E_p)$.
3. $E_p$ is a level of the host with orbital $|0\rangle$ removed. The gap state tends to the corresponding vacancy state $|v\rangle$, and $1/S(E_p)=|\langle0|H_0|v\rangle|^2$.

The level is called pinned because it approaches a limit set by the host alone.

## Proof

**Pinning.** Expand in host eigenstates $|j\rangle$ with energies $\varepsilon_j$, the sum standing for an integral over bands:
$$S(E)=\sum_j\frac{|\langle0|j\rangle|^2}{(E-\varepsilon_j)^2}.$$
No term is negative, and the numerators add to one, so $S>0$. Therefore $G$ falls strictly through the gap and has at most one zero there. For each value of $1/U$ the equation $G(E)=1/U$ has at most one solution. Since $G$ is continuous and changes sign at $E_p$, it takes every sufficiently small value near $E_p$, so the solution exists for large $|U|$. It tends to $E_p$ as $1/U\to0$. Expanding $G$ to first order gives $1/U\simeq-S(E_p)(E-E_p)$, or
$$E\simeq E_p-\frac{1}{U\,S(E_p)} . \tag{8}$$
An attractive impurity brings the level down towards $E_p$ from above, a repulsive one brings it up from below.

**Weight.** Equation (2) is $w=1/[U^2S(E)]$, and $S$ is continuous in the gap. As $E\to E_p$, $U^2w\to1/S(E_p)$. For the next order, put $S(E)\simeq S_p+S_p'(E-E_p)$, where the subscript means the value at $E_p$, and insert (8):
$$w\simeq\frac{1}{U^2S_p}\left(1+\frac{S_p'}{S_p^2U}\right).$$
In general the relative correction is of order $1/U$. In the alternating chain $S$ is even in $E$ and $E_p=0$, so $S_p'=0$ and the correction in (7) starts at $1/U^2$.

**Vacancy state.** Define $|\phi\rangle=(E_p-H_0)^{-1}|0\rangle$. Then $\langle0|\phi\rangle=G(E_p)=0$, so $|\phi\rangle$ lies wholly on the other orbitals. It satisfies
$$(E_p-H_0)|\phi\rangle=|0\rangle .$$
Projected on the other orbitals, the right side vanishes: $|\phi\rangle$ is an eigenstate, at $E_p$, of the host without $|0\rangle$. Projected on $|0\rangle$, the equation reads $-\langle0|H_0|\phi\rangle=1$. The norm is $\langle\phi|\phi\rangle=S(E_p)$, so $|v\rangle=|\phi\rangle/\sqrt{S(E_p)}$ is normalized and $|\langle0|H_0|v\rangle|^2=1/S(E_p)$. By (1), $|\psi\rangle$ is proportional to $(E-H_0)^{-1}|0\rangle$, which tends to $|\phi\rangle$ as $E\to E_p$. This completes the proof.

The physical content is a large energy mismatch. The vacancy state reaches the impurity orbital through a fixed matrix element, across an energy difference that grows as $|U|$. The amplitude there is of order $1/U$, and the weight of order $1/U^2$.

**A test with the zero away from midgap.** The theorem was tested on a periodic cubic lattice of $6\times6\times6$ cells. Each cell has two orbitals, at 0.5 and $-0.3$ eV, coupled by 3.0 eV. A hopping of 0.6 eV joins the first orbital of each cell to the second orbital of the next cell along $+x$, $+y$ and $+z$ (and not the second to the first). Hoppings of $-0.1$ and $+0.1$ eV join like orbitals of adjacent cells, of the first and second kind respectively. The impurity is on the first kind. The gap runs from $-1.46$ to 1.66 eV and the zero is at $E_p=-0.417$ eV, away from midgap. Removing the orbital gave a level at the same energy, and its squared coupling agreed with $1/S(E_p)=8.26$ eV². Direct diagonalization at $U=-2000$ eV, a value chosen only to reach the limit, gave $U^2w$ within 1% of that number.

## When the zero is not inside the gap

The condition on $E_p$ matters. Take a chain with equal hoppings $t$ and site energies $+D$ on $A$, $-D$ on $B$, with the impurity on an $A$ site. The gap is $|E|<D$. The $AA$ element of the inverse is now $(E+D)/(E^2-D^2-|f|^2)$, with $|f|^2=2t^2(1+\cos k)$. The integral used for (4), with $P=D^2-E^2+2t^2$ and $Q=2t^2$, gives
$$G(E)=-\frac{E+D}{\sqrt{(D^2-E^2)(D^2-E^2+4t^2)}}
=-\sqrt{\frac{D+E}{(D-E)(D^2-E^2+4t^2)}} .$$
This is negative throughout the gap and reaches zero at the lower edge, $E=-D$. A repulsive impurity, which needs $G=1/U>0$, has no gap level at any strength.

For an attractive impurity put $E=-D+\delta$. Squaring $G=1/U$ gives, for small $\delta$, $1/U^2\simeq\delta/(2D\cdot4t^2)$, so
$$\delta\simeq\frac{8Dt^2}{U^2},\qquad w=\frac{d\delta}{dU}\simeq\frac{16Dt^2}{|U|^3}.$$
The derivative may be taken term by term because $\delta$ is a smooth function of $1/U^2$ near zero. The weight falls faster than $1/U^2$ because $S$ diverges at the band edge. For $D=0.8$ eV and $t=2.5$ eV, diagonalization gave a power of 2.97 between $|U|=40$ and 80 eV, and no gap level at $U=+20$ eV.

If $G$ has no zero in the gap or at its edges, $|G|$ stays above some positive value $g$ there. The equation $|G|=1/|U|$ then has no solution for $|U|>1/g$, and a strong enough impurity has no level in that gap.

## The model beside a real chain

The hoppings 2.9 and 2.1 eV are rough values in the regime of trans-polyacetylene, a carbon chain with alternating bonds. The potential of $-5$ eV is a model value for a strong perturbation and is not fitted to any substituent. A side group usually shifts the π energy of its carbon atom by much less. Below $|U|=3.48$ eV the impurity weight in this chain still rises with $|U|$, so the reversal described above concerns stronger potentials. Values of $-20$ eV and beyond serve only to show the limit. With a rough cell length of 0.25 nm, the density of the vacancy state decays over 0.39 nm. At $U=-5$ eV the model level lies 0.24 eV below the upper band, about nine times the thermal energy at 300 K.

Real chains break the assumption that the impurity changes one site energy and nothing else. The following changes were made one at a time, with $U=-5$ eV and all else fixed; the depth is measured from the upper band of the host. With the alternation halved nearby, the chain also has gap levels close to the band edges, with little more than 1% or less on the impurity; the row gives the level nearest midgap. That region binds levels 0.24 eV from each band edge even at $U=0$, so part of the depth in this row comes from the weakened alternation itself.

| Change | Depth (eV) | Weight (%) |
|---|---|---|
| none | 0.24 | 5.6 |
| $-0.5$ eV on both neighbours | 0.39 | 7.6 |
| impurity bonds 20% weaker | 0.38 | 5.8 |
| second-neighbour matrix element $+0.1$ eV | 0.21 | 5.1 |
| alternation halved within 10 sites | 0.47 | 3.7 |
| repulsion 3 eV, gap level empty | 0.35 | 8.9 |
| repulsion 3 eV, one electron in it | 0.19 | 7.0 |

The sign of the second-neighbour term matters: with $-0.1$ eV the depth is 0.26 eV and the weight 6.25%. The repulsion is an on-site term in spin-restricted mean field. The depth can double, so the one-site model does not predict the level position reliably. The weight stays below 10% in every row. The last row depends on the treatment of spin, since with restricted spin the added electron repels itself; with unrestricted spin its level lies 0.42 eV deep and has 10.4% on the impurity. With the same repulsion and one electron in the gap level, it falls from 1.07% at $U=-20$ eV to 0.27% at $-40$ eV, close to the factor of four of the inverse-square law (with unrestricted spin the factor is 4.8). Correlation beyond mean field and full relaxation of the bond pattern are left out, and their effect is not estimated here.

A practical reading follows for impurities that meet the conditions of the theorem. Changing the potential from $-5$ to $-6$ eV lowers this chain's level by only about 0.05 eV, and from $-20$ to $-21$ eV by 0.009 eV. A gap level that barely shifts between impurities is thus compatible with a strong perturbation, but does not prove one. By (3) the slope in this chain never exceeds 0.062, the shift from $-1$ to $-2$ eV is only 0.04 eV, and at $-5$ eV the level is still 0.56 eV from its pinned value. A small shift shows a small impurity weight, whatever the strength. If the neighbouring site energies and bonds stay the same, its energy then says more about the surrounding host than about the impurity orbital. The full sweep of levels and weights is in the numerical output.

## Values computed for the example and the checks

```
hoppings t1, t2 = 2.90, 2.10 eV
host gap = 1.60 eV, outer band edge = 5.00 eV
t1^2 - t2^2 = 4.000 eV^2
U (eV) | gap level (eV) | outer level (eV) | weights on impurity:
         gap state, outer state, bands (%) | simple 1/U^2 law (%)
     -2 | 0.7416 | -5.394 | 5.1971, 37.796, 57.0066 | 100.0000
     -5 | 0.5639 | -7.094 | 5.6383, 70.932, 23.4295 | 16.0000
    -10 | 0.3570 | -11.203 | 2.8475, 89.351, 7.8018 | 4.0000
    -20 | 0.1939 | -20.630 | 0.9112, 96.954, 2.1347 | 1.0000
    -40 | 0.0992 | -40.319 | 0.2441, 99.209, 0.5467 | 0.2500
    -80 | 0.0499 | -80.160 | 0.0621, 99.800, 0.1375 | 0.0625
   -160 | 0.0250 | -160.080 | 0.0156, 99.950, 0.0344 | 0.0156
power of 1/|U| between 80 and 160 eV = 1.9935
simple law is 10% too high at |U| = 19.7 eV
slope dE/dU at U = -5 eV: 0.05638 (weight 0.05638)
largest gap-state weight = 6.18 % at |U| = 3.48 eV
vacancy state: partner weight = 47.6 %, |<0|H0|v>|^2 = 4.000 eV^2
vacancy state: amplitude ratio per cell = -0.724, density decay length = 0.39 nm
U = -5 eV: gap state on partner 26.9 %, on other neighbour 0.75 %, overlap^2 with vacancy state 0.709
U = -20 eV: gap state on partner 45.1 %, on other neighbour 0.01 %, overlap^2 with vacancy state 0.970
3D test lattice: gap -1.462 to 1.662 eV, Ep = -0.417 eV, 1/S = 8.256 eV^2
edge-zero chain (D = 0.8 eV, t = 2.5 eV): power of 1/|U| = 2.970, w(-80 eV) = 0.0155 %
edge-zero chain, U = +20 eV: number of gap levels = 0
gap-level shift from 300 to 600 sites (U = -5 eV) = 1.8e-15 eV
neglected effects, U = -5 eV: depth below upper band (eV), weight (%)
  one-site model: 0.236, 5.64
  -0.5 eV on both neighbours: 0.388, 7.62
  impurity bonds 20% weaker: 0.379, 5.76
  second-neighbour hopping 0.1 eV: 0.214, 5.08
  alternation halved within 10 sites: 0.472, 3.68
  repulsion 3 eV, 0 electron(s) in gap level: 0.349, 8.94
  repulsion 3 eV, 1 electron(s) in gap level: 0.191, 6.99
with repulsion, 1 electron: weight 1.073 % at U = -20 eV, 0.265 % at -40 eV
thermal energy at 300 K = 0.0259 eV
```
